# Nottingham Heating and Cooling in Field Emission into a Gate Dielectric: a numerical check

```python
"""Mean total energy of thermally assisted field emission from a metal.

Result under test: for transmission D = D_F exp(energy/d), with energies
measured from the Fermi level and kT < d,
    mean total energy = -pi kT cot(pi kT/d),
so the emitter changes from Nottingham heating to cooling at kT = d/2.
Here d = q F / (2 kappa_F), F is the field magnitude, kappa_F the decay
constant at the interface, phi the barrier height and p = kT/d.
Internal units: eV, nm, V/nm, K; masses in free-electron masses.
Material inputs are rough typical values for metal/alumina gate stacks.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import expit

q, hbar, me = const.e, const.hbar, const.m_e
kB = const.k / q
K = np.sqrt(2 * me * q) / hbar * 1e-9       # 1/(nm sqrt(eV))
coulomb = q / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm

phi, mass, field, thickness = 3.0, 0.25, 0.6, 12.0
metal_mass, fermi_depth = 1.0, 5.0
eps_optical, eps_static, gap = 3.0, 9.0, 6.5
breakdown_field = 0.8
trapped_density = 1e12                      # 1/cm2
seebeck = 5e-6                              # V/K, magnitude
attempt_rate = 1e13                         # 1/s


def width(barrier, m, f):
    return f / (2 * K * np.sqrt(m * barrier))


def mean_closed(T, d):
    return -np.pi * kB * T / np.tan(np.pi * kB * T / d)


d = width(phi, mass, field)
T_inv = d / (2 * kB)
exponent = 4 * K * np.sqrt(mass) * phi**1.5 / (3 * field)
assert phi / field < thickness


# Moments of the energy distribution by direct quadrature
def moment(p, n):
    def integrand(x):
        return x**n * np.exp(p * x - np.logaddexp(0, x))
    low = quad(integrand, -45 / p, 0, epsabs=1e-11, limit=300)[0]
    high = quad(integrand, 0, 45 / (1 - p), epsabs=1e-11, limit=300)[0]
    return low + high


def mean_quad(T):
    p = kB * T / d
    return kB * T * moment(p, 1) / moment(p, 0)


previous = -np.inf
for p in (0.05, 0.2, 0.38, 0.5, 0.7, 0.9, 0.95):
    T = p * d / kB
    norm, first, second = [moment(p, n) for n in range(3)]
    mean = kB * T * first / norm
    variance = (kB * T)**2 * (second / norm - (first / norm)**2)
    assert np.isclose(norm, np.pi / np.sin(np.pi * p), rtol=1e-7)
    assert np.isclose(mean, mean_closed(T, d), rtol=1e-6, atol=1e-9)
    assert np.isclose(variance, (np.pi * kB * T / np.sin(np.pi * p))**2,
                      rtol=1e-6)
    assert mean > previous
    previous = mean
assert abs(mean_quad(0.02 * d / kB) / d + 1) < 0.002
slope = (mean_quad(T_inv + 1) - mean_quad(T_inv - 1)) / 2
assert np.isclose(slope, np.pi**2 * kB / 2, rtol=1e-4)
assert mean_quad(T_inv - 20) < 0 < mean_quad(T_inv + 20)


# Current and mean energy from the three-dimensional k-space definition
def current_closed(T):
    p = kB * T / d
    prefactor = q * mass * me / (2 * np.pi**2 * hbar**3) * (d * q)**2
    return (prefactor * np.exp(-exponent) * np.pi * p
            / np.sin(np.pi * p) * 1e-4)     # A/cm2


def k_space(T):
    kt = np.linspace(0, K * np.sqrt(30 * d * mass), 401)[:, None]
    kz = np.linspace(K * np.sqrt(metal_mass * (fermi_depth - 2.5)),
                     K * np.sqrt(metal_mass * (fermi_depth + 2.2)), 3001)
    energy = (kz**2 + kt**2) / (K**2 * metal_mass) - fermi_depth
    transverse = kt**2 / (K**2 * mass)
    transmission = np.exp(-exponent + (energy - transverse) / d)
    flux = kt * kz * expit(-energy / (kB * T)) * transmission
    total = simpson(simpson(flux, x=kz, axis=1), x=kt[:, 0])
    first = simpson(simpson(flux * energy, x=kz, axis=1), x=kt[:, 0])
    factor = q * 2 / (2 * np.pi)**3 * 2 * np.pi * hbar / (metal_mass * me)
    return factor * total * 1e36 * 1e-4, first / total


for T in (300.0, T_inv, 398.15):
    current, mean = k_space(T)
    assert np.isclose(current, current_closed(T), rtol=1e-4)
    assert abs(mean - mean_closed(T, d)) < 1e-5


# Full WKB barrier, with or without the image force
nodes, weights = np.polynomial.legendre.leggauss(80)
theta, theta_weights = np.pi * (nodes + 1) / 2, np.pi * weights / 2


def action(energy, barrier, f, image):
    b = barrier - np.atleast_1d(energy)[:, None]
    root = np.sqrt(b**2 - 4 * f * image)
    middle, half = b / (2 * f), root / (2 * f)
    x = middle + half * np.cos(theta)
    integrand = half**2 * np.sin(theta)**2 * np.sqrt(f / x)
    return 2 * K * np.sqrt(mass) * (integrand @ theta_weights)


class FullBarrier:
    def __init__(self, barrier, f, image=0.0):
        self.energy = np.linspace(-2.3, 2.3, 8001)
        self.D = np.exp(-action(self.energy, barrier, f, image))
        self.G = cumulative_trapezoid(self.D, self.energy, initial=0)

    def mean(self, T):
        w = self.G * expit(-self.energy / (kB * T))
        return np.sum(w * self.energy) / np.sum(w)

    def inversion(self):
        return brentq(self.mean, 250, 600)

    def slope_estimate(self):
        i = len(self.energy) // 2
        return self.G[i] / self.D[i] / (2 * kB)


assert np.isclose(action(0.0, phi, field, 0.0)[0], exponent, rtol=1e-7)
h = 1e-3
numeric_slope = (action(-h, phi, field, 0)[0]
                 - action(h, phi, field, 0)[0]) / (2 * h)
assert np.isclose(numeric_slope, 1 / d, rtol=1e-5)

triangle = FullBarrier(phi, field)
T_triangle = triangle.inversion()
T_corrected = T_inv / (1 + d / (2 * phi))
assert abs(T_triangle - T_corrected) < 0.1 * (T_inv - T_corrected)
# Four times the barrier and twice the field leave d unchanged
tall = FullBarrier(4 * phi, 2 * field)
T_tall = tall.inversion()
T_tall_corrected = T_inv / (1 + d / (8 * phi))
assert abs(T_tall - T_tall_corrected) < 0.05 * (T_inv - T_tall_corrected)
assert abs(T_tall - T_inv) < 0.35 * abs(T_triangle - T_inv)

image_constant = coulomb / (4 * eps_optical)
lowering = 2 * np.sqrt(field * image_constant)
image_barrier = FullBarrier(phi, field, image_constant)
T_image = image_barrier.inversion()
assert abs(T_image / image_barrier.slope_estimate() - 1) < 0.01
assert T_image < T_triangle
image_gain = np.exp(exponent - action(0.0, phi, field, image_constant)[0])


# Two-band (Franz) dispersion
def franz_kappa(u):
    return K * np.sqrt(mass * u * (1 - u / gap))


def franz_action(barrier):
    return 2 * quad(lambda x: franz_kappa(max(barrier - field * x, 0)),
                    0, barrier / field, epsabs=1e-11, limit=200)[0]


d_franz = field / (2 * franz_kappa(phi))
franz_slope = (franz_action(phi + h) - franz_action(phi - h)) / (2 * h)
assert np.isclose(franz_slope, 1 / d_franz, rtol=1e-4)
T_franz = d_franz / (2 * kB)
T_franz_matched = T_franz * franz_action(phi) / exponent

# Other neglected effects and engineering quantities
field_300 = 4 * kB * 300 * K * np.sqrt(mass * phi)
assert np.isclose(width(phi, mass, field_300), 2 * kB * 300)
assert phi / field_300 < thickness
charge_field = (q * trapped_density * 1e4
                / (const.epsilon_0 * eps_static) * 1e-9)
peltier_energy = seebeck * T_inv
peltier_shift = peltier_energy / slope
J300, Jinv = current_closed(300), current_closed(T_inv)
heat300 = -J300 * mean_closed(300, d)
joule300 = J300 * field * thickness
trap_rate = attempt_rate / 4 * np.exp(-exponent / 2)
trap_equal = Jinv / (q * trap_rate)

print(f"Barrier height: {phi:.2f} eV; tunnelling mass: {mass:.2f} m_e")
print(f"Cathode field: {10*field:.2f} MV/cm; thickness: {thickness:.1f} nm")
print(f"Metal mass: {metal_mass:.1f} m_e; band depth: {fermi_depth:.1f} eV")
print(f"Tunnelling distance at Fermi level: {phi/field:.2f} nm")
print(f"Decay constant at interface: {K*np.sqrt(mass*phi):.3f} 1/nm")
print(f"WKB exponent at Fermi level: {exponent:.2f} (no unit)")
print(f"Energy width d: {1000*d:.2f} meV")
print(f"Inversion kT = d/2: {500*d:.2f} meV")
print(f"Inversion temperature: {T_inv:.1f} K = {T_inv-273.15:.1f} deg C")
print(f"Rms energy width at inversion: {1000*np.pi*kB*T_inv:.1f} meV")
print(f"Slope of mean energy at inversion: {1000*slope:.4f} meV/K")
for T in (300.0, 358.15, 398.15, 600.0):
    closed, full = mean_closed(T, d), triangle.mean(T)
    if T < 400:
        assert abs(closed - full) < 0.005
    else:
        assert full < closed
    print(f"T = {T:.2f} K: kT = {1000*kB*T:.2f} meV, p = {kB*T/d:.4f}")
    print(f"  mean energy, formula: {1000*closed:.2f} meV; "
          f"full triangle: {1000*full:.2f} meV")
print(f"Inversion field at 300 K: {10*field_300:.2f} MV/cm")
print(f"Current density at 300 K: {J300:.3e} A/cm2")
print(f"Current density at inversion: {Jinv:.3e} A/cm2")
print(f"Nottingham heating at 300 K: {heat300:.3e} W/cm2")
print(f"Total dissipation JV at 300 K: {joule300:.3e} W/cm2")
print(f"Nottingham share of JV at 300 K: {100*heat300/joule300:.3f} %")
print(f"Inversion, full triangular WKB: {T_triangle:.1f} K")
print(f"Inversion, first barrier correction: {T_corrected:.1f} K")
print(f"Inversion, barrier x4 at same d, full WKB: {T_tall:.1f} K")
print(f"Optical permittivity: {eps_optical:.1f} (relative)")
print(f"Image-force barrier lowering: {lowering:.3f} eV")
print(f"Inversion with image force, full WKB: {T_image:.1f} K")
print(f"Image-force gain of transmission at E_F: {image_gain:.2f} times")
print(f"Band gap for Franz dispersion: {gap:.1f} eV")
print(f"Inversion, Franz, same band-edge mass: {T_franz:.1f} K")
print(f"Inversion, Franz, same WKB exponent: {T_franz_matched:.1f} K")
for m in (0.20, 0.40):
    print(f"Inversion for mass {m:.2f} m_e: "
          f"{width(phi, m, field)/(2*kB):.1f} K")
print(f"Trapped charge: {trapped_density:.1e} 1/cm2; "
      f"static permittivity: {eps_static:.1f}")
print(f"Largest field change from it: {10*charge_field:.3f} MV/cm")
print(f"Largest inversion shift from it: {T_inv*charge_field/field:.1f} K")
print(f"Seebeck magnitude: {1e6*seebeck:.1f} uV/K; "
      f"Peltier energy: {1000*peltier_energy:.2f} meV")
print(f"Inversion shift from Peltier energy: {peltier_shift:.1f} K")
print(f"Rough breakdown field: {10*breakdown_field:.1f} MV/cm")
print(f"Inversion temperature at that field: "
      f"{T_inv*breakdown_field/field:.1f} K")
print(f"Trap attempt rate: {attempt_rate:.1e} 1/s")
print(f"Resonant mid-action trap density giving equal current: "
      f"{trap_equal:.2e} 1/cm2")
print("all tests passed")
```

Printed output:

```
Barrier height: 3.00 eV; tunnelling mass: 0.25 m_e
Cathode field: 6.00 MV/cm; thickness: 12.0 nm
Metal mass: 1.0 m_e; band depth: 5.0 eV
Tunnelling distance at Fermi level: 5.00 nm
Decay constant at interface: 4.437 1/nm
WKB exponent at Fermi level: 29.58 (no unit)
Energy width d: 67.62 meV
Inversion kT = d/2: 33.81 meV
Inversion temperature: 392.3 K = 119.2 deg C
Rms energy width at inversion: 106.2 meV
Slope of mean energy at inversion: 0.4253 meV/K
T = 300.00 K: kT = 25.85 meV, p = 0.3823
  mean energy, formula: -31.47 meV; full triangle: -29.23 meV
T = 358.15 K: kT = 30.86 meV, p = 0.4564
  mean energy, formula: -13.35 meV; full triangle: -11.33 meV
T = 398.15 K: kT = 34.31 meV, p = 0.5074
  mean energy, formula: 2.51 meV; full triangle: 4.13 meV
T = 600.00 K: kT = 51.70 meV, p = 0.7647
  mean energy, formula: 178.14 meV; full triangle: 149.99 meV
Inversion field at 300 K: 4.59 MV/cm
Current density at 300 K: 3.398e-06 A/cm2
Current density at inversion: 4.144e-06 A/cm2
Nottingham heating at 300 K: 1.069e-07 W/cm2
Total dissipation JV at 300 K: 2.447e-05 W/cm2
Nottingham share of JV at 300 K: 0.437 %
Inversion, full triangular WKB: 388.2 K
Inversion, first barrier correction: 388.0 K
Inversion, barrier x4 at same d, full WKB: 391.2 K
Optical permittivity: 3.0 (relative)
Image-force barrier lowering: 0.537 eV
Inversion with image force, full WKB: 384.7 K
Image-force gain of transmission at E_F: 4.61 times
Band gap for Franz dispersion: 6.5 eV
Inversion, Franz, same band-edge mass: 534.7 K
Inversion, Franz, same WKB exponent: 453.1 K
Inversion for mass 0.20 m_e: 438.6 K
Inversion for mass 0.40 m_e: 310.2 K
Trapped charge: 1.0e+12 1/cm2; static permittivity: 9.0
Largest field change from it: 0.201 MV/cm
Largest inversion shift from it: 13.1 K
Seebeck magnitude: 5.0 uV/K; Peltier energy: 1.96 meV
Inversion shift from Peltier energy: 4.6 K
Rough breakdown field: 8.0 MV/cm
Inversion temperature at that field: 523.1 K
Trap attempt rate: 1.0e+13 1/s
Resonant mid-action trap density giving equal current: 2.74e+07 1/cm2
all tests passed
```
